# Phonon-limited electron mobility in silicon need not follow the acoustic T^(-3/2) law: a numerical check

```python
"""
Result under test: for electrons in six parabolic silicon-like valleys, acoustic phonons
alone give mobility ~ T^(-3/2); intervalley phonons multiply this by F(T), which
falls with T, so the local exponent p = -d ln(mobility)/d ln(T) exceeds 3/2.
  F = integral of x exp(-x) / (1 + sum_j g_j s_j(x)),  x = E/kT
  g_j = Z_j D_j^2 v^2 / (2 w_j^2 D_ac^2): dimensionless intervalley coupling
  s_j = t [N sqrt(1+t/x) + (N+1) sqrt(1-t/x)],  t = hbar w_j/kT, N = Bose number
  first order in g_j: 1-F = sum_j g_j G(t_j/2),  G(z) = 2 z^2 K1(z)/sinh(z);
  this needs g_j s_j << 1 also above the emission threshold, not just small 1-F
Z: number of final valleys, D: deformation constants, v: sound speed.
All internal quantities are in SI units. Parameters are round, rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import k0, k1

e, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
m_long, m_tran = 0.9 * m0, 0.2 * m0
m_dos = (m_long * m_tran**2) ** (1 / 3)
m_cond = 3 / (1 / m_long + 2 / m_tran)
density, sound = 2300.0, 9.0e3
D_AC = 9.0 * e
EPS = 12.0 * const.epsilon_0
# each mode: phonon energy, deformation field, number of final valleys
F_MODE = (0.050 * e, 3.0e8 * 100 * e, 4)
G_MODE = (0.060 * e, 1.0e9 * 100 * e, 1)
MODES = (F_MODE, G_MODE)
DOPING = 1e20           # per m^3, equal to 1e14 per cm^3
ALPHA = 0.5 / e         # Kane nonparabolicity, 0.5 per eV
GL_X, GL_W = np.polynomial.legendre.leggauss(160)


def nodes(thresholds):
    """Quadrature on [0, infinity), split where phonon emission opens."""
    edges = [0.0] + sorted(thresholds)
    edges.append(edges[-1] + 60.0)
    t, wt = (GL_X + 1) / 2, GL_W / 2
    xs = [a + (b - a) * t**2 for a, b in zip(edges[:-1], edges[1:])]
    ws = [(b - a) * 2 * t * wt for a, b in zip(edges[:-1], edges[1:])]
    return np.concatenate(xs), np.concatenate(ws)


def dos(E, alpha=0.0):
    """States per volume and energy, one valley and one spin."""
    E = np.maximum(E, 0.0)
    root = np.sqrt(E * (1 + alpha * E)) * (1 + 2 * alpha * E)
    return (2 * m_dos) ** 1.5 / (4 * np.pi**2 * hbar**3) * root


def acoustic(E, T, alpha=0.0, d_ac=D_AC):
    return (2 * np.pi / hbar * d_ac**2 * kB * T / (density * sound**2)
            * dos(E, alpha))


def intervalley(E, T, mode, alpha=0.0):
    """Absorption and emission rates."""
    energy, field, finals = mode
    N = 1 / np.expm1(energy / (kB * T))
    c = np.pi * finals * field**2 * hbar / (density * energy)
    return (c * N * dos(E + energy, alpha),
            c * (N + 1) * dos(E - energy, alpha))


def impurity(E, T, n):
    """Screened charged-impurity momentum relaxation rate, spherical valley."""
    k2 = 2 * m_dos * E / hbar**2
    b = 4 * k2 * EPS * kB * T / (e**2 * n)
    return (2 * np.pi / hbar * n * dos(E) * e**4 / (8 * EPS**2 * k2**2)
            * (np.log1p(b) - b / (1 + b)))


def mobility(T, modes=MODES, alpha=0.0, d_ac=D_AC, n_imp=0.0):
    kT = kB * T
    x, w = nodes([m[0] / kT for m in modes])
    E = x * kT
    rate = acoustic(E, T, alpha, d_ac)
    for m in modes:
        rate = rate + sum(intervalley(E, T, m, alpha))
    if n_imp > 0:
        rate = rate + impurity(E, T, n_imp)
    gam, d = E * (1 + alpha * E), 1 + 2 * alpha * E
    top = np.sum(w * np.exp(-x) * gam**1.5 / d / rate)
    bottom = np.sum(w * np.exp(-x) * np.sqrt(gam) * d)
    return 2 * e / (3 * m_cond * kT) * top / bottom


def mu_acoustic_closed(T):
    return (2 * np.sqrt(2 * np.pi) * e * hbar**4 * density * sound**2
            / (3 * m_dos**1.5 * m_cond * D_AC**2 * (kB * T) ** 1.5))


def s_parts(x, t):
    N = 1 / np.expm1(t)
    return (t * N * np.sqrt(1 + t / x),
            t * (N + 1) * np.sqrt(np.maximum(1 - t / x, 0)))


def F_reduced(thetas, couplings):
    x, w = nodes(list(thetas))
    r = sum(g * sum(s_parts(x, t)) for g, t in zip(couplings, thetas))
    return np.sum(w * x * np.exp(-x) / (1 + r))


def G(z):
    return 2 * z**2 * k1(z) / np.sinh(z)


def G_log_slope(z):
    """d ln G / d ln T."""
    return z * k0(z) / k1(z) + z / np.tanh(z) - 1


def exponent(f, T, h=0.01):
    return -(np.log(f(T * np.exp(h))) - np.log(f(T * np.exp(-h)))) / (2 * h)


g_all = np.array([Z * D**2 * sound**2 * hbar**2 / (2 * En**2 * D_AC**2)
                  for En, D, Z in MODES])


def thetas_at(T):
    return np.array([m[0] / (kB * T) for m in MODES])


def F_at(T):
    return F_reduced(thetas_at(T), g_all)


# Density of states: count states of the anisotropic ellipsoid on a cubic grid.
E_top = 0.1 * e
dk = np.sqrt(2 * m_tran * E_top) / hbar / 80
kt = (np.arange(81) + 0.5) * dk
kl = (np.arange(175) + 0.5) * dk
E_grid = hbar**2 / 2 * (kt[:, None, None]**2 / m_tran
                        + kt[None, :, None]**2 / m_tran
                        + kl[None, None, :]**2 / m_long)
counted = 8 * np.count_nonzero(E_grid < E_top) * dk**3 / (2 * np.pi) ** 3
integrated = quad(lambda u: float(dos(u * e)) * e, 0, 0.1)[0]
assert abs(counted / integrated - 1) < 0.01
del E_grid


def acoustic_bose_ratio(T):
    """Elastic angular golden-rule integral with Bose numbers over equipartition.

    The phonon energy is left out of energy conservation. It changes the rate at
    the same order, with the opposite sign and a larger size.
    """
    E = 1.5 * kB * T
    k = np.sqrt(2 * m_dos * E) / hbar

    def integrand(c):
        q = k * np.sqrt(2 * (1 - c))
        u = hbar * sound * q / (kB * T)
        strength = D_AC**2 * hbar * q / (2 * density * sound)
        return 0.5 * (1 - c) * strength / np.tanh(u / 2) / D_AC**2 * 1e20

    integral = quad(integrand, -1, 1 - 1e-10)[0] * D_AC**2 / 1e20
    return 2 * np.pi / hbar * float(dos(E)) * integral / float(acoustic(E, T))


bose300, bose100 = acoustic_bose_ratio(300.0), acoustic_bose_ratio(100.0)
assert 0 < bose300 - 1 < 0.02 and bose300 < bose100 < 1.05

# Screened-impurity rate against its angular integral.
E_t = 1.5 * kB * 300
k2_t = 2 * m_dos * E_t / hbar**2
screen = e**2 * DOPING / (EPS * kB * 300) / k2_t
cut = [screen, 10 * screen, 100 * screen, 0.1, 2.0]
ang = quad(lambda u: 0.5 * u / (2 * u + screen) ** 2, 0, 2,
           points=sorted(p for p in cut if 0 < p < 2), limit=200)[0]
direct = (2 * np.pi / hbar * DOPING * float(dos(E_t))
          * (e**2 / (EPS * k2_t)) ** 2 * ang)
assert abs(direct / float(impurity(E_t, 300.0, DOPING)) - 1) < 1e-5

# Acoustic law and reduction of the full mobility to F.
for T in (100.0, 300.0, 400.0):
    assert abs(mobility(T, ()) / mu_acoustic_closed(T) - 1) < 1e-7
    assert abs(mobility(T) / (mu_acoustic_closed(T) * F_at(T)) - 1) < 1e-7
assert abs(exponent(lambda T: mobility(T, ()), 300.0) - 1.5) < 1e-6

# To first order in the coupling, absorption and emission contribute equally;
# their sum is the Bessel form.
for t in (0.2, 1.0, 2.3, 6.0):
    x, w = nodes([t])
    absorbed, emitted = [np.sum(w * x * np.exp(-x) * p) for p in s_parts(x, t)]
    assert abs(absorbed / emitted - 1) < 1e-7
    assert abs((absorbed + emitted) / G(t / 2) - 1) < 1e-7
    numeric = exponent(lambda T: 1 / G(t / (2 * T)), 1.0)
    assert abs(numeric / G_log_slope(t / 2) - 1) < 1e-3

# Weak-coupling excess exponent, from the complete integral.
small = 1e-3
for T in (150.0, 300.0, 600.0):
    z = thetas_at(T) / 2
    numeric = exponent(lambda U: F_reduced(thetas_at(U), small * g_all), T)
    assert abs(numeric / (small * np.sum(g_all * G(z) * G_log_slope(z))) - 1) < 0.01

# Finite coupling: F falls with T over a wide range; convexity bound and limits.
theta_grid = np.geomspace(12.0, 0.1, 50)
for g in (0.01, 0.1, 1.0, 10.0, 100.0):
    values = np.array([F_reduced([t], [g]) for t in theta_grid])
    assert np.all(np.diff(values) < 0)
T_grid = np.geomspace(60.0, 1500.0, 160)
p_grid = np.array([exponent(mobility, T) for T in T_grid])
assert np.all(p_grid > 1.5)
for T in T_grid[::10]:
    assert F_at(T) >= 1 / (1 + np.sum(g_all * G(thetas_at(T) / 2)))
F_hot = 1 / (1 + 2 * g_all.sum())
assert abs(F_at(10.0) - 1) < 1e-6
assert abs(F_at(1e5) / F_hot - 1) < 1e-3

# Same couplings with nearly zero phonon energy: scattering stays, excess goes.
def F_soft(T):
    return F_reduced(0.01 * thetas_at(T), g_all)


p_soft = 1.5 + exponent(F_soft, 300.0)
assert abs(p_soft - 1.5) < 0.005 and F_soft(300.0) < 0.6


def monte_carlo(T, duration, seed, walkers=20000):
    """Mobility from zero-field diffusion through six anisotropic valleys."""
    rng = np.random.default_rng(seed)
    E = kB * T * rng.gamma(1.5, size=walkers)
    axis = rng.integers(0, 3, size=walkers)
    inv_mass = np.full((3, 3), 1 / m_tran)
    np.fill_diagonal(inv_mass, 1 / m_long)
    jump = np.array([0, F_MODE[0], -F_MODE[0], G_MODE[0], -G_MODE[0]])
    left = np.full(walkers, duration)
    place = np.zeros((walkers, 3))
    while left.max() > 0:
        rates = np.array([acoustic(E, T), *intervalley(E, T, F_MODE),
                          *intervalley(E, T, G_MODE)])
        total = np.cumsum(rates, axis=0)
        dt = np.minimum(rng.exponential(size=walkers) / total[-1], left)
        u = rng.normal(size=(walkers, 3))
        u /= np.sqrt(np.sum(u**2, axis=1))[:, None]
        place += u * np.sqrt(2 * E[:, None] * inv_mass[axis]) * dt[:, None]
        left -= dt
        pick = np.sum(rng.random(walkers) * total[-1] > total, axis=0)
        E = E + jump[pick]
        turn = (pick == 1) | (pick == 2)
        axis = np.where(turn, (axis + rng.integers(1, 3, size=walkers)) % 3, axis)
    return e * np.mean(place**2) / (2 * duration) / (kB * T)


mc200 = monte_carlo(200.0, 80e-12, 11)
mc400 = monte_carlo(400.0, 30e-12, 12)
# tolerance covers sampling noise and the finite observation time
assert abs(mc200 / mobility(200.0) - 1) < 0.04
assert abs(mc400 / mobility(400.0) - 1) < 0.04
p_mc = np.log(mc200 / mc400) / np.log(2)
p_span = np.log(mobility(200.0) / mobility(400.0)) / np.log(2)
assert abs(p_mc - p_span) < 0.08 and p_mc > 1.7


def energy_loss(Te, T):
    """Net and emitted phonon power per electron at electron temperature Te."""
    kTe = kB * Te
    x, w = nodes([m[0] / kTe for m in MODES])
    wt = w * np.sqrt(x) * np.exp(-x)
    net = gross = 0.0
    for m in MODES:
        up, down = intervalley(x * kTe, T, m)
        net += m[0] * np.sum(wt * (down - up)) / wt.sum()
        gross += m[0] * np.sum(wt * down) / wt.sum()
    return net, gross


T0 = 300.0
balance, gross = energy_loss(T0, T0)
assert abs(balance / gross) < 1e-6
cooling = (energy_loss(T0 * 1.001, T0)[0] - energy_loss(T0 * 0.999, T0)[0]) / 0.002
heating = e * mobility(T0) * (1e4) ** 2 / cooling

mu300, mu400 = mobility(300.0), mobility(400.0)
mu_iv = mobility(T0, d_ac=0.0)
matthiessen = 1 / (1 / mobility(T0, ()) + 1 / mu_iv)
assert mu300 < matthiessen
z0 = thetas_at(T0) / 2
gG = g_all * G(z0)
p_hand = 1.5 + np.sum(gG * G_log_slope(z0)) / (1 + gG.sum())
p300 = exponent(mobility, T0)
p_kane_ac = exponent(lambda T: mobility(T, (), ALPHA), T0)
p_kane = exponent(lambda T: mobility(T, MODES, ALPHA), T0)


def band_states(T):
    return 12 * (m_dos * kB * T / (2 * np.pi * hbar**2)) ** 1.5


n_i400 = band_states(400.0) * np.exp(-1.1 * e / (2 * kB * 400.0))
peak = int(np.argmax(p_grid))
CM = 1e4   # m^2/Vs to cm^2/Vs

print("Rough silicon-like parameters")
print(f"masses long., transv.: {m_long/m0:.2f}, {m_tran/m0:.2f} m0")
print(f"masses DOS, conduct.: {m_dos/m0:.4f}, {m_cond/m0:.4f} m0")
print(f"density {density:.0f} kg/m3, sound speed {sound:.0f} m/s")
print(f"acoustic deformation potential: {D_AC/e:.1f} eV")
for name, m, g in zip("fg", MODES, g_all):
    print(f"{name} mode: {m[0]/e*1e3:.0f} meV, {m[1]/e/100:.1e} eV/cm, "
          f"Z={m[2]}, coupling {g:.4f}")
print(f"kT at 300 K: {kB*T0/e*1e3:.2f} meV")
print("T (K), mu_ac (cm2/Vs), mu (cm2/Vs), F, exponent p")
for T in (100.0, 150.0, 200.0, 300.0, 400.0):
    print(f"{T:.0f}  {mobility(T, ())*CM:.0f}  {mobility(T)*CM:.0f}  "
          f"{F_at(T):.4f}  {exponent(mobility, T):.3f}")
print(f"largest p, 60-1500 K: {p_grid[peak]:.3f} near {T_grid[peak]:.0f} K")
print(f"p at 1500 K (model only): {p_grid[-1]:.3f}")
print(f"hot limit of F: {F_hot:.4f}; area rule: {-np.log(F_hot):.4f}")
print("At 300 K, f and g modes")
print(f"theta: {2*z0[0]:.4f}, {2*z0[1]:.4f}")
print(f"G: {G(z0[0]):.4f}, {G(z0[1]):.4f}")
print(f"dlnG/dlnT: {G_log_slope(z0[0]):.4f}, {G_log_slope(z0[1]):.4f}")
print(f"sum of g*G: {gG.sum():.4f}; lower bound on F: {1/(1+gG.sum()):.4f}")
print(f"p, hand estimate and full: {p_hand:.3f}, {p300:.3f}")
print(f"intervalley-only mobility: {mu_iv*CM:.0f} cm2/Vs")
print(f"Matthiessen estimate: {matthiessen*CM:.0f} cm2/Vs")
print(f"p with phonon energies x 0.01: {p_soft:.4f}")
print(f"F with phonon energies x 0.01: {F_soft(T0):.4f}")
wrong = mu300 * (300 / 400) ** 1.5
print(f"400 K from 300 K by T^-1.5: {wrong*CM:.0f} cm2/Vs")
print(f"overestimate at 400 K: {100*(wrong/mu400-1):.1f} %")
print(f"Monte Carlo mu, 200 K: {mc200*CM:.0f} cm2/Vs")
print(f"Monte Carlo mu, 400 K: {mc400*CM:.0f} cm2/Vs")
print(f"mean p 200-400 K, Monte Carlo, integral: {p_mc:.3f}, {p_span:.3f}")
print("Sizes of neglected effects")
print(f"nonparabolicity used: {ALPHA*e:.1f} per eV")
print(f"p(300 K), nonparabolic acoustic only: {p_kane_ac:.3f}")
print(f"p(300 K), nonparabolic all phonons: {p_kane:.3f}")
print(f"mu(300 K), nonparabolic: {mobility(T0, MODES, ALPHA)*CM:.0f} cm2/Vs")
for d in (8.0, 10.0):
    print(f"p(300 K) for D_ac = {d:.0f} eV: "
          f"{exponent(lambda T: mobility(T, d_ac=d*e), T0):.3f}")
print(f"impurity density: {DOPING/1e6:.0e} cm^-3")
for T in (100.0, 300.0):
    loss = 1 - mobility(T, n_imp=DOPING) / mobility(T)
    print(f"impurity loss of mobility (spherical valley), {T:.0f} K: {100*loss:.2f} %")
print(f"degeneracy n/Nc at 300 K: {DOPING/band_states(T0):.1e}")
print(f"n_i of undoped crystal/doping, 400 K, 1.1 eV gap: {n_i400/DOPING:.3f}")
print(f"Bose part alone of rate change (elastic), 300, 100 K: {100*(bose300-1):.2f}, "
      f"{100*(bose100-1):.2f} %")
print(f"electron heating dT/T at 100 V/cm, 300 K: {heating:.1e}")
print("all assertions hold")
```

Output:

```
Rough silicon-like parameters
masses long., transv.: 0.90, 0.20 m0
masses DOS, conduct.: 0.3302, 0.2700 m0
density 2300 kg/m3, sound speed 9000 m/s
acoustic deformation potential: 9.0 eV
f mode: 50 meV, 3.0e+08 eV/cm, Z=4, coupling 0.3119
g mode: 60 meV, 1.0e+09 eV/cm, Z=1, coupling 0.6017
kT at 300 K: 25.85 meV
T (K), mu_ac (cm2/Vs), mu (cm2/Vs), F, exponent p
100  14255  13804  0.9684  1.657
150  7759  6671  0.8597  1.938
200  5040  3732  0.7406  2.081
300  2743  1596  0.5817  2.072
400  1782  892  0.5007  1.965
largest p, 60-1500 K: 2.106 near 238 K
p at 1500 K (model only): 1.575
hot limit of F: 0.3537; area rule: 1.0393
At 300 K, f and g modes
theta: 1.9341, 2.3209
G: 1.0588, 0.8657
dlnG/dlnT: 0.9642, 1.2567
sum of g*G: 0.8512; lower bound on F: 0.5402
p, hand estimate and full: 2.026, 2.072
intervalley-only mobility: 4505 cm2/Vs
Matthiessen estimate: 1705 cm2/Vs
p with phonon energies x 0.01: 1.5004
F with phonon energies x 0.01: 0.3538
400 K from 300 K by T^-1.5: 1037 cm2/Vs
overestimate at 400 K: 16.2 %
Monte Carlo mu, 200 K: 3715 cm2/Vs
Monte Carlo mu, 400 K: 880 cm2/Vs
mean p 200-400 K, Monte Carlo, integral: 2.078, 2.065
Sizes of neglected effects
nonparabolicity used: 0.5 per eV
p(300 K), nonparabolic acoustic only: 1.616
p(300 K), nonparabolic all phonons: 2.179
mu(300 K), nonparabolic: 1411 cm2/Vs
p(300 K) for D_ac = 8 eV: 2.156
p(300 K) for D_ac = 10 eV: 2.000
impurity density: 1e+14 cm^-3
impurity loss of mobility (spherical valley), 100 K: 7.40 %
impurity loss of mobility (spherical valley), 300 K: 0.40 %
degeneracy n/Nc at 300 K: 3.5e-06
n_i of undoped crystal/doping, 400 K, 1.1 eV gap: 0.052
Bose part alone of rate change (elastic), 300, 100 K: 0.39, 1.17 %
electron heating dT/T at 100 V/cm, 300 K: 1.5e-04
all assertions hold
```
